# Donor-acceptor pair luminescence: line energies, lattice shells and decay in time: a numerical check

```python
"""Donor-acceptor pair luminescence in a zincblende semiconductor.

Results under test:
  photon energy   E(r) = Eg - Ed - Ea + C/r,  C = e^2/(4 pi eps0 eps_s)
  shells          type I  r^2 = m a0^2/2, gaps at m = 2*4^j*(8n+7)
                  type II r^2 = (m/2 - 5/16) a0^2, no gaps
  survival        Q(t) = exp(-4 pi N int (1 - exp(-W t)) r^2 dr)
  spectral peak   W(r) t = 1 - 2 a_d/r,  W(r) = w_max exp(-2 r/a_d)
Symbols: a0 lattice constant, a_d and a_a donor and acceptor Bohr radii,
N acceptor density, W pair recombination rate, r pair separation.
Units: nm, meV, s unless a name says otherwise.
"""
import numpy as np
from math import gamma
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import zeta
from pyscf import gto

# ---- inputs: rough typical values for ZnSe ----
gap, e_acc = 2820.0, 110.0
eps_s, eps_inf, mass = 9.0, 5.9, 0.16
a0, index, kane_ev, e_lo = 0.567, 2.7, 24.0, 31.0
n_acc_cm3, n_don_cm3, temperature = 1e17, 1e15, 10.0
capture_cm3s, attempt_rate, linewidth = 1e-6, 1e12, 0.1
N, N_don = n_acc_cm3 * 1e-21, n_don_cm3 * 1e-21

vacuum_coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e12   # meV nm
C = vacuum_coulomb / eps_s
a_d = eps_s / mass * sc.physical_constants["Bohr radius"][0] * 1e9
e_don = C / (2 * a_d)
a_a = C / (2 * e_acc)
e_inf = gap - e_don - e_acc

# ---- lattice shells: enumeration against number theory ----
n_max = 20000
squares = np.arange(-141, 142) ** 2
squares = squares[squares <= n_max]


def add_square(counts):
    out = np.zeros_like(counts)
    for s in squares:
        out[s:] += counts[:len(counts) - s]
    return out


r3 = np.zeros(n_max + 1, dtype=np.int64)
r3[0] = 1
for _ in range(3):
    r3 = add_square(r3)

m_top = 130
grid = np.arange(-17, 18)
triples = np.array(np.meshgrid(grid, grid, grid)).reshape(3, -1).T
fcc = triples @ np.array([[0, 2, 2], [2, 0, 2], [2, 2, 0]])  # units a0/4
len_one = np.sum(fcc ** 2, axis=1)
len_two = np.sum((fcc + 1) ** 2, axis=1)
count_one = np.bincount(len_one[len_one <= 8 * m_top], minlength=8 * m_top + 1)
count_two = np.bincount(len_two[len_two <= 8 * m_top], minlength=8 * m_top + 1)
ms = np.arange(1, m_top + 1)
assert np.array_equal(count_one[8 * ms], r3[2 * ms])
assert count_one.sum() == 1 + count_one[8 * ms].sum()
assert np.array_equal(2 * count_two[8 * ms - 5], r3[8 * ms - 5])
assert count_two.sum() == count_two[8 * ms - 5].sum()
assert np.all(count_two[8 * ms - 5] > 0)
missing = [int(m) for m in ms if count_one[8 * m] == 0]
predicted = sorted(2 * 4 ** j * (8 * n + 7) for j in range(4) for n in range(20)
                   if 2 * 4 ** j * (8 * n + 7) <= m_top)
assert missing == predicted


def r_one(m):
    return a0 * np.sqrt(m / 2)


def r_two(m):
    return a0 * np.sqrt(m / 2 - 5 / 16)


r_line = r_one(95.5)
spacing = C / r_one(95) - C / r_one(96)
assert abs(spacing / (C * a0 ** 2 / (4 * r_line ** 3)) - 1) < 0.01
r_resolved = (C * a0 ** 2 / (4 * linewidth)) ** (1 / 3)


# ---- pair energy from a two-particle configuration interaction ----
def pair_excess(r):
    """Photon energy minus e_inf (meV): electron and hole, both ions fixed."""
    sep, mu = r / a_d, a_d / a_a      # lengths in a_d, energies in 2*e_don
    s_exp, p_exp = 0.05 * 3.0 ** np.arange(8), 0.06 * 3.0 ** np.arange(3)

    def shells(scale):
        return ([[0, [float(x * scale), 1.0]] for x in s_exp]
                + [[1, [float(x * scale), 1.0]] for x in p_exp])

    sites = [(0.0, 0.0, 0.0), (0.0, 0.0, float(sep))]
    mol = gto.M(atom=[["H1", sites[0]], ["H2", sites[1]]], unit="Bohr",
                basis={"H1": shells(1.0), "H2": shells(mu ** 2)}, verbose=0)
    val, vec = np.linalg.eigh(mol.intor("int1e_ovlp"))
    keep = val > 1e-6
    x = vec[:, keep] / np.sqrt(val[keep])
    kinetic = x.T @ mol.intor("int1e_kin") @ x
    inverse = []
    for site in sites:
        with mol.with_rinv_origin(site):
            inverse.append(x.T @ mol.intor("int1e_rinv") @ x)
    inv_d, inv_a = inverse
    n = x.shape[1]
    attraction = np.einsum("pqrs,pi,qj,rk,sl->ikjl", mol.intor("int2e"),
                           x, x, x, x, optimize=True).reshape(n * n, n * n)
    one = np.eye(n)
    ham = (np.kron(kinetic - inv_d + inv_a, one)
           + np.kron(one, kinetic / mu + inv_d - inv_a) - attraction)
    ion_energy = -1 / sep
    initial = eigh(ham, eigvals_only=True, subset_by_index=[0, 0])[0] + ion_energy
    donor = np.linalg.eigvalsh(kinetic - inv_d)[0]
    acceptor = np.linalg.eigvalsh(kinetic / mu - inv_a)[0]
    assert abs(donor / -0.5 - 1) < 3e-3
    assert abs(acceptor / (-mu / 2) - 1) < 3e-3
    return (initial - ion_energy - donor - acceptor) * 2 * e_don


ci_radii = [r_one(95), 2 * a_d, 3 * a_d]
ci_excess = [pair_excess(r) for r in ci_radii]
for r, excess in zip(ci_radii[1:], ci_excess[1:]):
    assert abs(excess * r / C - 1) < 0.03   # remainder: neutral-pair interaction and basis error

# ---- radiative rate with unit envelope overlap ----
eps3 = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps3[i, j, k], eps3[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
spin_orbit = sum(np.kron(-1j * eps3[i], pauli[i] / 2) for i in range(3))
_, states = np.linalg.eigh(spin_orbit)
hole_average = np.sum(np.abs(states[0::2, 2:]) ** 2) / 4
omega = (gap - e_acc) * 1e-3 * sc.e / sc.hbar
w_unit = (sc.fine_structure * index * omega * kane_ev * sc.e
          / (3 * sc.m_e * sc.c ** 2))
p_squared = hole_average * sc.m_e * kane_ev * sc.e / 2
k_mid, k_half = 30.0, 3.0
kk = np.arange(-34, 35)
kx, ky, kz = np.meshgrid(kk, kk, kk)
k_len = np.sqrt(kx ** 2 + ky ** 2 + kz ** 2)
in_shell = np.abs(k_len - k_mid) < k_half
box = k_mid * 2 * np.pi * sc.c / (index * omega)
step = omega / k_mid
mode_sum = np.sum((1 - (kz[in_shell] / k_len[in_shell]) ** 2)
                  / (k_len[in_shell] * step)) / (2 * k_half * step)
w_modes = (2 * np.pi / sc.hbar ** 2 * sc.e ** 2 / sc.m_e ** 2 * p_squared
           * sc.hbar / (2 * sc.epsilon_0 * index ** 2 * box ** 3) * mode_sum)
assert abs(w_modes / w_unit - 1) < 0.01     # finite number of box modes


# ---- envelope overlap and its exponential tail ----
def overlap(r):
    al, be = 1 / a_d, 1 / a_a
    diff = be ** 2 - al ** 2
    ea, eb = np.exp(-al * r), np.exp(-be * r)
    return (8 * (al * be) ** 2.5 / diff ** 2
            * (ea / al + eb / be - 4 * (ea - eb) / (diff * r)))


nodes, weights = np.polynomial.legendre.leggauss(160)
for r in (1.0, 4.0, 12.0):
    span = 40 / (r / 2 * (1 / a_d + 1 / a_a))
    xi, eta = 1 + span * (nodes[:, None] + 1) / 2, nodes[None, :]
    f = np.exp(-r / 2 * ((xi + eta) / a_d + (xi - eta) / a_a)) * (xi ** 2 - eta ** 2)
    direct = (2 * np.pi * (r / 2) ** 3 / (np.pi * (a_d * a_a) ** 1.5)
              * span / 2 * (weights @ f @ weights))
    assert abs(direct / overlap(r) - 1) < 1e-6

q = a_a / a_d
w_max = w_unit * 64 * q ** 3 / (1 - q ** 2) ** 4


def rate(r):
    return w_max * np.exp(-2 * r / a_d)


def rate_full(r):
    return w_unit * overlap(r) ** 2


assert abs(rate_full(300.0) / rate(300.0) - 1) < 0.01

# ---- survival: continuum, late-time series, exact lattice average ----
dr = 0.01
r_grid = (np.arange(6000) + 0.5) * dr


def survival(t, w=rate):
    lost = -np.expm1(-w(r_grid) * t)
    return np.exp(-4 * np.pi * N * np.sum(lost * r_grid ** 2) * dr)


def survival_series(t):
    lg, g = np.log(w_max * t), np.euler_gamma
    cubic = (lg ** 3 + 3 * g * lg ** 2 + 3 * (g ** 2 + np.pi ** 2 / 6) * lg
             + g ** 3 + g * np.pi ** 2 / 2 + 2 * zeta(3))
    return np.exp(-np.pi * N * a_d ** 3 / 6 * cubic)


def decay_power(t):
    """p in intensity ~ t^-p, locally."""
    s = np.log(w_max * t) + np.euler_gamma
    b = s ** 2 + np.pi ** 2 / 6
    return 1 + np.pi * N * a_d ** 3 / 2 * b - 2 * s / b


even = np.arange(2, n_max + 1, 2)
even = even[r3[even] > 0]
shell_r, shell_n = a0 * np.sqrt(even) / 2, r3[even]
occupied = N * a0 ** 3 / 4


def survival_lattice(t):
    lost = -np.expm1(-rate(shell_r) * t)
    return np.exp(np.sum(shell_n * np.log1p(-occupied * lost)))


for t in (1e-7, 1e-6, 1e-5, 1e-4):
    assert abs(survival_series(t) / survival(t) - 1) < 1e-4
    assert abs(survival_lattice(t) / survival(t) - 1) < 1e-3
    h = 0.05
    ql = [survival_lattice(t * np.exp(j * h)) for j in (-2, 0, 2)]
    log_slope = np.log((ql[1] - ql[2]) / (ql[0] - ql[1])) / (2 * h) - 1
    assert abs(-log_slope - decay_power(t)) < 0.01


# ---- spectral peak and red shift ----
def peak_radius(t):
    if t == 0:
        return 2 * a_d
    return brentq(lambda r: np.log(1 - 2 * a_d / r) + 2 * r / a_d
                  - np.log(w_max * t), 2 * a_d * (1 + 1e-12), 60.0)


energy_axis = np.arange(5.0, 50.0, 0.05)
for t in (0.0, 1e-7, 1e-6):
    rp = peak_radius(t)
    sigma = 0.25 * C / rp ** 2
    strength = shell_n * rate(shell_r) * np.exp(-rate(shell_r) * t)
    lines = np.exp(-((energy_axis[:, None] - C / shell_r) / sigma) ** 2 / 2)
    top = energy_axis[np.argmax(lines @ strength)]
    assert abs(top - C / rp) < 0.2          # grid step and line broadening


def shift_per_decade(t):
    r = peak_radius(t)
    return -np.log(10) * C / r ** 2 / (2 / a_d + 2 * a_d / (r * (r - 2 * a_d)))


numeric = (C / peak_radius(1.001e-6) - C / peak_radius(0.999e-6)) \
    / np.log10(1.001 / 0.999)
assert abs(numeric / shift_per_decade(1e-6) - 1) < 1e-4

# ---- stochastic simulation with competition for acceptors ----
rng = np.random.default_rng(7)


def simulate(n_d, n_a, runs, t_end=1e-4):
    side = (n_a / N) ** (1 / 3)
    times, radii = [], []
    for _ in range(runs):
        sep = rng.random((n_d, 1, 3)) * side - rng.random((1, n_a, 3)) * side
        sep -= side * np.round(sep / side)
        dist = np.sqrt(np.sum(sep ** 2, axis=2))
        clock = rng.exponential(size=dist.shape) / rate(dist)
        d_idx, a_idx = np.nonzero(clock < t_end)
        order = np.argsort(clock[d_idx, a_idx])
        used_d, used_a = set(), set()
        for d, a in zip(d_idx[order], a_idx[order]):
            if d not in used_d and a not in used_a:
                used_d.add(d)
                used_a.add(a)
                times.append(clock[d, a])
                radii.append(dist[d, a])
    return np.array(times), np.array(radii), runs * n_d


def mean_excess(t1, t2):
    ts = np.geomspace(t1, t2, 80)
    w = rate(r_grid)
    flux = np.array([t * survival(t) * r_grid ** 2 * w * np.exp(-w * t) for t in ts])
    flux[[0, -1]] *= 0.5
    total = flux.sum(axis=0)
    return np.sum(total * C / r_grid) / np.sum(total)


times, radii, total = simulate(10, 1000, 600)
for t in (1e-7, 1e-6, 1e-5):
    expected = survival(t)
    error = np.sqrt(expected * (1 - expected) / total)
    assert abs(1 - np.mean(times < t) * len(times) / total - expected) \
        < 4 * error + 0.005                  # sampling plus 1 % depletion
windows = [(1e-8, 1e-7), (1e-6, 1e-5)]
sim_means, formula_means = [], []
for t1, t2 in windows:
    sample = C / radii[(times > t1) & (times < t2)]
    sim_means.append(sample.mean())
    formula_means.append(mean_excess(t1, t2))
    tolerance = 4 * sample.std() / np.sqrt(len(sample)) + 0.01 * sample.mean()
    assert abs(sim_means[-1] - formula_means[-1]) < tolerance
assert sim_means[1] < sim_means[0]
times_hi, _, total_hi = simulate(300, 1000, 25)
q_depleted = 1 - np.sum(times_hi < 1e-5) / total_hi
assert q_depleted > survival(1e-5)

# ---- sizes of neglected effects ----
k = np.arange(0, 3001) * 0.02
wk = np.full(k.size, 0.02)
wk[[0, -1]] *= 0.5
g_d, g_a = [(1 + (k * a / 2) ** 2) ** -2 for a in (a_d, a_a)]
assert abs(2 / np.pi * np.sum(wk * g_d ** 2) * 8 * a_d / 5 - 1) < 1e-4


def huang_rhys(r):
    """Mean LO phonon number for rigid electron and hole clouds."""
    r = np.atleast_1d(r)
    cross = np.sinc(np.outer(r, k) / np.pi) @ (wk * g_d * g_a)
    own = np.sum(wk * (g_d ** 2 + g_a ** 2))
    polar = vacuum_coulomb * (1 / eps_inf - 1 / eps_s)
    return polar / (np.pi * e_lo) * (own - 2 * cross)


r_fine = np.linspace(3.0, 25.0, 1101)
hr_fine = huang_rhys(r_fine)


def peak_full(t, phonons):
    w = rate_full(r_fine)
    log_i = 4 * np.log(r_fine) + np.log(w) - w * t - phonons * hr_fine
    return C / r_fine[np.argmax(log_i)]


def thermal_rate(temp):
    kt = sc.k * temp
    n_c = 2 * (mass * sc.m_e * kt / (2 * np.pi * sc.hbar ** 2)) ** 1.5 * 1e-6
    return capture_cm3s * n_c / 2 * np.exp(-e_don * 1e-3 * sc.e / kt)


neighbour = gamma(4 / 3) * (4 * np.pi * N / 3) ** (-1 / 3)
hop = attempt_rate * np.exp(-2 * neighbour / a_a)
r_us = peak_radius(1e-6)

# ---- output ----
print(f"Inputs: Eg {gap/1e3:.3f} eV, Ea {e_acc:.0f} meV, a0 {a0} nm")
print(f"eps_s {eps_s}, eps_inf {eps_inf}, electron mass {mass} m_e")
print(f"index {index}, Kane energy {kane_ev} eV, LO phonon {e_lo} meV")
print(f"N {n_acc_cm3:.0e}, N_D {n_don_cm3:.0e} cm^-3, T {temperature} K")
print(f"Coulomb constant C = {C:.2f} meV nm")
print(f"donor radius {a_d:.3f} nm, donor energy {e_don:.2f} meV")
print(f"acceptor radius {a_a:.3f} nm, ratio q = {q:.4f}")
print(f"distant-pair photon energy {e_inf/1e3:.5f} eV")
print("missing type I shells up to 130:", *missing)
for m in range(92, 97):
    if r3[2 * m]:
        print(f"I  m={m} sites {r3[2*m]} r {r_one(m):.4f} nm "
              f"E {(e_inf + C/r_one(m))/1e3:.5f} eV")
    else:
        print(f"I  m={m} sites 0: no line")
for m in range(93, 96):
    print(f"II m={m} sites {r3[8*m-5]//2} r {r_two(m):.4f} nm "
          f"E {(e_inf + C/r_two(m))/1e3:.5f} eV")
print(f"spacing of type I lines 95, 96: {spacing:.3f} meV")
print(f"spacing equals {linewidth} meV at r = {r_resolved:.2f} nm")
for r, excess in zip(ci_radii, ci_excess):
    print(f"CI r {r:.3f} nm: excess {excess:.3f}, C/r {C/r:.3f} meV")
print(f"rate at unit overlap W0 = {w_unit:.3e} 1/s")
print(f"rate prefactor w_max = {w_max:.3e} 1/s")
print(f"t = 0: peak r {2*a_d:.2f} nm, E {(e_inf + C/(2*a_d))/1e3:.4f} eV")
for t in (1e-8, 1e-7, 1e-6, 1e-5, 1e-4):
    rp = peak_radius(t)
    print(f"t {t:.0e} s: r {rp:.2f} nm, E {(e_inf + C/rp)/1e3:.4f} eV, "
          f"Q {survival(t):.4f}, power {decay_power(t):.3f}")
print(f"peak shift at 1 us: {shift_per_decade(1e-6):.2f} meV per decade")
for (t1, t2), s, f in zip(windows, sim_means, formula_means):
    print(f"mean excess {t1:.0e}-{t2:.0e} s: sim {s:.2f}, formula {f:.2f} meV")
print("Neglected effects:")
for t in (0.0, 1e-6):
    print(f"t {t:.0e} s peak excess: model {C/peak_radius(t):.2f}, full overlap "
          f"{peak_full(t, 0):.2f}, with rigid-cloud phonons {peak_full(t, 1):.2f} meV")
print(f"Q(1 us): model {survival(1e-6):.4f}, "
      f"full overlap {survival(1e-6, rate_full):.4f}")
print(f"LO phonon number for rigid clouds at r {r_us:.2f} nm: {huang_rhys(r_us)[0]:.2f}")
print(f"Q(10 us) at N_D/N = 0.3: sim {q_depleted:.3f}, "
      f"formula {survival(1e-5):.3f}")
print(f"capture coefficient assumed {capture_cm3s:.0e} cm^3/s")
print(f"donor thermal ionization: {thermal_rate(temperature):.1e} 1/s at "
      f"{temperature:.0f} K, {thermal_rate(40.0):.1e} 1/s at 40 K")
print(f"hole hop without light-hole tail over {neighbour:.1f} nm: {hop:.1e} 1/s "
      f"(attempt rate {attempt_rate:.0e} 1/s)")
print(f"dipole shift from one ionized pair at mean spacing: {C*r_us**2*N_don:.3f} meV")
print(f"N^(1/3) a_a = {N**(1/3)*a_a:.3f}, N_D^(1/3) a_d = {N_don**(1/3)*a_d:.3f}")
print("verified")
```

Output:

```
Inputs: Eg 2.820 eV, Ea 110 meV, a0 0.567 nm
eps_s 9.0, eps_inf 5.9, electron mass 0.16 m_e
index 2.7, Kane energy 24.0 eV, LO phonon 31.0 meV
N 1e+17, N_D 1e+15 cm^-3, T 10.0 K
Coulomb constant C = 160.00 meV nm
donor radius 2.977 nm, donor energy 26.88 meV
acceptor radius 0.727 nm, ratio q = 0.2443
distant-pair photon energy 2.68312 eV
missing type I shells up to 130: 14 30 46 56 62 78 94 110 120 126
I  m=92 sites 48 r 3.8456 nm E 2.72473 eV
I  m=93 sites 144 r 3.8664 nm E 2.72451 eV
I  m=94 sites 0: no line
I  m=95 sites 48 r 3.9078 nm E 2.72407 eV
I  m=96 sites 8 r 3.9283 nm E 2.72385 eV
II m=93 sites 60 r 3.8534 nm E 2.72465 eV
II m=94 sites 108 r 3.8742 nm E 2.72442 eV
II m=95 sites 144 r 3.8949 nm E 2.72420 eV
spacing of type I lines 95, 96: 0.214 meV
spacing equals 0.1 meV at r = 5.05 nm
CI r 3.908 nm: excess 40.906, C/r 40.943 meV
CI r 5.953 nm: excess 26.889, C/r 26.875 meV
CI r 8.930 nm: excess 17.915, C/r 17.917 meV
rate at unit overlap W0 = 1.270e+09 1/s
rate prefactor w_max = 1.516e+09 1/s
t = 0: peak r 5.95 nm, E 2.7100 eV
t 1e-08 s: r 6.94 nm, E 2.7062 eV, Q 0.9275, power 0.525
t 1e-07 s: r 9.06 nm, E 2.7008 eV, Q 0.7529, power 0.797
t 1e-06 s: r 11.93 nm, E 2.6965 eV, Q 0.4779, power 1.019
t 1e-05 s: r 15.08 nm, E 2.6937 eV, Q 0.2144, power 1.245
t 1e-04 s: r 18.34 nm, E 2.6918 eV, Q 0.0614, power 1.497
peak shift at 1 us: -3.43 meV per decade
mean excess 1e-08-1e-07 s: sim 22.06, formula 22.03 meV
mean excess 1e-06-1e-05 s: sim 11.76, formula 11.77 meV
Neglected effects:
t 0e+00 s peak excess: model 26.88, full overlap 25.24, with rigid-cloud phonons 27.30 meV
t 1e-06 s peak excess: model 13.41, full overlap 13.58, with rigid-cloud phonons 13.67 meV
Q(1 us): model 0.4779, full overlap 0.4946
LO phonon number for rigid clouds at r 11.93 nm: 1.22
Q(10 us) at N_D/N = 0.3: sim 0.268, formula 0.214
capture coefficient assumed 1e-06 cm^3/s
donor thermal ionization: 1.4e-04 1/s at 10 K, 1.6e+07 1/s at 40 K
hole hop without light-hole tail over 11.9 nm: 5.6e-03 1/s (attempt rate 1e+12 1/s)
dipole shift from one ionized pair at mean spacing: 0.023 meV
N^(1/3) a_a = 0.034, N_D^(1/3) a_d = 0.030
verified
```
